# Cahn's tanh formula for solute removal in cellular precipitation: a program that tests the result

```python
"""
Result under test: a boundary sweeping at speed v drains a matrix lamella of
width S sideways into precipitate plates. The removed fraction of the excess is
    P = (2/sqrt(a)) tanh(sqrt(a)/2),   a = v S^2 / (s delta D_b).
delta: boundary thickness, D_b: boundary diffusivity, s: ratio of the solute
fraction in the boundary to that in the matrix left behind, x0: solute fraction
ahead, x_e: fraction at the plate edges, x_p: fraction in the plates.
Lengths in nm, times in s, compositions in atomic fractions.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

# Illustrative values for Mg17Al12 plates growing in a Mg-Al alloy; the
# diffusivities D_b and D_v are rough and may be ten or more times larger
T = 473.0             # K
x0, x_e = 0.08, 0.03
x_p = 12 / 29         # aluminium fraction of Mg17Al12
S = 200.0             # nm
v = 1.0               # nm/s
delta = 0.5           # nm
s = 2.0
D_b = 1.0e4           # nm^2/s
D_v = 0.01            # nm^2/s, volume diffusivity
t_age = 1.0e4         # s
gamma = 0.2           # J/m^2, plate-matrix interface energy
omega = 0.023         # nm^3, volume per atom of the matrix (plate: about 0.020)
K = s * delta * D_b   # nm^3/s
excess = x0 - x_e


def sweep_parameter(speed, width=S):
    return speed * width**2 / K


def removed_fraction(a):
    return 2 / np.sqrt(a) * np.tanh(np.sqrt(a) / 2)


def drained_profile(z, a):
    """Local removed fraction at z = y/S."""
    return np.cosh(np.sqrt(a) * z) / np.cosh(np.sqrt(a) / 2)


def laplacian(n, width):
    """Finite-volume second derivative with zero value at both end faces."""
    A = -2 * np.eye(n) + np.eye(n, k=1) + np.eye(n, k=-1)
    A[0, 0] = A[-1, -1] = -3
    return A / (width / n)**2


n_cells = 200
h = S / n_cells
z_cells = (np.arange(n_cells) + 0.5) / n_cells - 0.5
A = laplacian(n_cells, S)


def boundary_operator(speed):
    return -D_b * A + speed / (s * delta) * np.eye(n_cells)


def simulate_sweep(speed, dt=0.05, steps=400):
    """March the solute balance of the boundary from an undrained start."""
    source = np.full(n_cells, speed * x0 / delta)
    source[[0, -1]] += 2 * D_b * s * x_e / h**2
    step = np.linalg.inv(np.eye(n_cells) + dt * boundary_operator(speed))
    x_b = np.full(n_cells, s * x0)
    for _ in range(steps):
        x_b = step @ (x_b + dt * source)
    drain = delta * D_b * (x_b[0] + x_b[-1] - 2 * s * x_e) / (h / 2)
    return x_b / s, drain


# Profile, mean and edge drain against the formulas, slow to fast sweeping
for speed in (0.1, 1.0, 10.0):
    a_test = sweep_parameter(speed)
    x_left, drain = simulate_sweep(speed)
    local = (x0 - x_left) / excess
    assert np.max(abs(local - drained_profile(z_cells, a_test))) < 1e-3
    assert abs(local.mean() - removed_fraction(a_test)) < 1e-3
    assert abs(drain / (speed * S * excess) - removed_fraction(a_test)) < 1e-3

# Limits, judged by the simulation
slow, fast = 0.025, 100.0
P_slow = (x0 - simulate_sweep(slow)[0].mean()) / excess
P_fast = (x0 - simulate_sweep(fast)[0].mean()) / excess
assert abs(P_slow - (1 - sweep_parameter(slow) / 12)) < 2e-4
assert abs(P_fast * np.sqrt(sweep_parameter(fast)) / 2 - 1) < 0.01

a = sweep_parameter(v)
P = removed_fraction(a)

# Race between reaching a plate and being left behind, by random walk
rng = np.random.default_rng(7)
sites, walkers = 40, 200000
position = rng.integers(0, sites, walkers)
captured = 0
while position.size:
    at_plate = (position == 0) | (position == sites)
    captured += at_plate.sum()
    position = position[~at_plate]
    position = position[rng.random(position.size) > a / (2 * sites**2)]
    position = position + 2 * rng.integers(0, 2, position.size) - 1
P_walk = captured / walkers
assert abs(P_walk - P) < 0.005   # about five standard errors

# Plate thickness from the solute balance, against the simulated drain
S_p = S * P * excess / (x_p - x0)
drain = simulate_sweep(v)[1]
assert abs(drain / (v * (x_p - x0)) / S_p - 1) < 1e-3

# Slowest relaxation rate of the boundary composition
rate = np.pi**2 * D_b / S**2 + v / (s * delta)
assert abs(np.linalg.eigvalsh(boundary_operator(v))[0] / rate - 1) < 1e-3


# Volume diffusion in the lamella after the boundary has passed
def remaining_excess(t):
    q = (2 * np.arange(2000) + 1) * np.pi
    return np.sum(8 * a / (q**2 * (a + q**2)) * np.exp(-q**2 * D_v * t / S**2))


assert abs(remaining_excess(0.0) - (1 - P)) < 1e-6
later = expm(D_v * t_age * A) @ (1 - drained_profile(z_cells, a))
assert abs(later.mean() - remaining_excess(t_age)) < 1e-4
extra_removed = remaining_excess(0.0) - remaining_excess(t_age)

# Capillary rise of the edge composition: common tangent with a loaded plate
pressure = 2 * gamma / (S_p * 1e-9)                            # Pa
load = pressure * omega * 1e-27 / (constants.k * T)            # in units of kT


def tangent_at_plate(x, dx=1e-6):
    def g(c):
        return c * np.log(c) + (1 - c) * np.log(1 - c)
    return g(x) + (x_p - x) * (g(x + dx) - g(x - dx)) / (2 * dx)


x_e_cap = brentq(lambda x: tangent_at_plate(x) - tangent_at_plate(x_e) - load,
                 x_e, x0)
x_e_formula = x_e * np.exp(load * (1 - x_e) / (x_p - x_e))
assert abs(x_e_formula - x_e_cap) < 0.05 * (x_e_cap - x_e)  # linearised form

# Composition drop in front of the plate, from its edge to its centre
drop = v * (x_p - x0) * S_p**2 / (8 * K)
drop_quad = quad(lambda y: v * (x_p - x0) * y / K, 0, S_p / 2)[0]
assert abs(drop / drop_quad - 1) < 1e-9

# Sweep parameter and speed at which half the excess is removed
a_half = brentq(lambda q: removed_fraction(q) - 0.5, 1.0, 100.0)
v_half = a_half * K / S**2
x_half = simulate_sweep(v_half)[0]
assert abs((x0 - x_half.mean()) / excess - 0.5) < 1e-3

period = S + S_p
P_period = removed_fraction(sweep_parameter(v, period))

print(f"temperature T = {T:.0f} K")
print(f"solute fraction ahead x0 = {x0:.3f}")
print(f"solute fraction at plate edges x_e = {x_e:.3f}")
print(f"solute fraction in plates x_p = {x_p:.4f}")
print(f"matrix lamella width S = {S:.0f} nm")
print(f"boundary speed v = {v:.2f} nm/s")
print(f"boundary thickness delta = {delta:.2f} nm")
print(f"segregation ratio s = {s:.1f}")
print(f"boundary diffusivity D_b = {D_b:.1e} nm^2/s")
print(f"product s*delta*D_b = {K:.2e} nm^3/s")
print(f"the same product = {K * 1e-27:.2e} m^3/s")
print(f"sweep parameter a = {a:.3f}")
print(f"removed fraction P, formula = {P:.4f}")
print(f"removed fraction P, simulation = {drain / (v * S * excess):.4f}")
print(f"removed fraction P, random walk = {P_walk:.4f}")
print(f"mean solute fraction left in lamella = {x0 - P * excess:.4f}")
for z in (0.0, 0.25, 0.4):
    x_here = x0 - excess * drained_profile(z, a)
    print(f"solute fraction left at y = {z * S:.0f} nm: {x_here:.4f}")
print(f"plate thickness S_p = {S_p:.2f} nm")
print(f"repeat distance S + S_p = {period:.1f} nm")
for speed in (0.1, 0.25, 4.0, 10.0, 100.0):
    a_s = sweep_parameter(speed)
    print(f"v = {speed:.2f} nm/s: a = {a_s:.2f}, P = {removed_fraction(a_s):.4f}")
print(f"slow limit 1 - a/12 at v = 0.10 nm/s: {1 - sweep_parameter(0.1) / 12:.4f}")
print(f"fast limit 2/sqrt(a) at v = 10 nm/s: "
      f"{2 / np.sqrt(sweep_parameter(10.0)):.4f}")
print(f"sweep parameter for P = 1/2: {a_half:.3f}")
print(f"speed for P = 1/2: {v_half:.3f} nm/s")
print(f"relaxation time of boundary = {1 / rate:.3f} s")
print(f"distance swept in that time = {v / rate:.3f} nm")
print(f"volume diffusivity D_v = {D_v:.3f} nm^2/s")
print(f"volume diffusion length ahead D_v/v = {D_v / v:.3f} nm")
print(f"time at temperature after passage = {t_age:.1e} s")
print(f"extra fraction removed by volume diffusion = {extra_removed:.4f}")
print(f"interface energy gamma = {gamma:.2f} J/m^2")
print(f"volume per atom of the matrix = {omega:.3f} nm^3")
print(f"capillary load 2*gamma/S_p = {pressure / 1e6:.1f} MPa")
print(f"edge solute fraction with capillarity = {x_e_cap:.4f}")
print(f"the same from the exponential formula = {x_e_formula:.4f}")
print(f"excess with capillarity / without = {(x0 - x_e_cap) / excess:.3f}")
print(f"composition drop across half plate front = {drop:.5f}")
print(f"that drop / excess = {drop / excess:.4f}")
print(f"P if repeat distance is used for S = {P_period:.4f}")
print("OK")
```

Printed output:

```
temperature T = 473 K
solute fraction ahead x0 = 0.080
solute fraction at plate edges x_e = 0.030
solute fraction in plates x_p = 0.4138
matrix lamella width S = 200 nm
boundary speed v = 1.00 nm/s
boundary thickness delta = 0.50 nm
segregation ratio s = 2.0
boundary diffusivity D_b = 1.0e+04 nm^2/s
product s*delta*D_b = 1.00e+04 nm^3/s
the same product = 1.00e-23 m^3/s
sweep parameter a = 4.000
removed fraction P, formula = 0.7616
removed fraction P, simulation = 0.7616
removed fraction P, random walk = 0.7621
mean solute fraction left in lamella = 0.0419
solute fraction left at y = 0 nm: 0.0476
solute fraction left at y = 50 nm: 0.0435
solute fraction left at y = 80 nm: 0.0367
plate thickness S_p = 22.82 nm
repeat distance S + S_p = 222.8 nm
v = 0.10 nm/s: a = 0.40, P = 0.9679
v = 0.25 nm/s: a = 1.00, P = 0.9242
v = 4.00 nm/s: a = 16.00, P = 0.4820
v = 10.00 nm/s: a = 40.00, P = 0.3151
v = 100.00 nm/s: a = 400.00, P = 0.1000
slow limit 1 - a/12 at v = 0.10 nm/s: 0.9667
fast limit 2/sqrt(a) at v = 10 nm/s: 0.3162
sweep parameter for P = 1/2: 14.669
speed for P = 1/2: 3.667 nm/s
relaxation time of boundary = 0.288 s
distance swept in that time = 0.288 nm
volume diffusivity D_v = 0.010 nm^2/s
volume diffusion length ahead D_v/v = 0.010 nm
time at temperature after passage = 1.0e+04 s
extra fraction removed by volume diffusion = 0.0069
interface energy gamma = 0.20 J/m^2
volume per atom of the matrix = 0.023 nm^3
capillary load 2*gamma/S_p = 17.5 MPa
edge solute fraction with capillarity = 0.0351
the same from the exponential formula = 0.0351
excess with capillarity / without = 0.898
composition drop across half plate front = 0.00217
that drop / excess = 0.0434
P if repeat distance is used for S = 0.7230
OK
```
